# Radius of convergence of the helium 1/Z series and the critical charge

**Question.** Two electrons move about a fixed point nucleus of charge $Z$, treated as a continuous parameter. The theory is nonrelativistic, the state is the singlet ground state, and Hartree atomic units are used. With lengths in bohr$/Z$ and energies in $Z^2$ hartree ("scaled units") the Hamiltonian is
$$H(\lambda)=H_0+\lambda V,\qquad H_0=\sum_{i=1}^2\Big(-\tfrac12\nabla_i^2-\frac1{r_i}\Big),\qquad V=\frac1{r_{12}},\qquad \lambda=\frac1Z .$$
The ground energy is $E(\lambda)=\sum_n E_n\lambda^n$, with radius of convergence $R=1/Z^*$. For $\lambda\ge0$ the continuum starts at $-\tfrac12$, the energy of the one-electron ion. The critical coupling $\lambda_c=1/Z_c$ is the value at which $E$ reaches $-\tfrac12$. Computed numbers come from the numerical output printed after the text.

### (a) Find $E_0$ and $E_1$, derive a recursion for $E_n$, and show that $\psi_0,\dots,\psi_n$ determine $E_{2n+1}$.

**Answer.** At $\lambda=0$ both electrons occupy the 1s orbital, so $\psi_0=e^{-r_1-r_2}/\pi$ and $E_0=-1$. The 1s density produces the potential $1/r-e^{-2r}(1+1/r)$. Averaging it over the radial density $4r^2e^{-2r}$ with $\int_0^\infty r^me^{-br}dr=m!/b^{m+1}$ gives
$$E_1=4\cdot\tfrac14-4\Big(\tfrac{2}{64}+\tfrac1{16}\Big)=1-\tfrac38=\tfrac58 .$$
Write $\psi=\sum_n\lambda^n\psi_n$ with real $\psi_n$, $\langle\psi_0|\psi_0\rangle=1$ and $\langle\psi_0|\psi_n\rangle=0$ for $n\ge1$. The order $\lambda^n$ of $(H-E)\psi=0$ is
$$(H_0-E_0)\psi_n=-V\psi_{n-1}+\sum_{j=1}^nE_j\psi_{n-j}.\tag{1}$$
Projection on $\psi_0$ annuls the left side and leaves the term $j=n$ of the sum, so $E_n=V_{0,n-1}$, where $V_{kl}=\langle\psi_k|V|\psi_l\rangle$ and $S_{kl}=\langle\psi_k|\psi_l\rangle$.

For $m,n\ge1$ evaluate $\langle\psi_m|H_0-E_0|\psi_n\rangle$ by letting the operator act once to the right and once to the left. With $S_{m0}=S_{0n}=0$, equation (1) gives
$$V_{m,n-1}-\sum_{l=1}^{n-1}E_{n-l}S_{ml}=V_{m-1,n}-\sum_{k=1}^{m-1}E_{m-k}S_{kn}.\tag{2}$$
Define $B(p,p')=V_{pp'}-\sum_{k=1}^{p}\sum_{l=1}^{p'}E_{p+p'+1-k-l}S_{kl}$. The double sums in $B(m,n-1)$ and $B(m-1,n)$ share the block $k\le m-1$, $l\le n-1$. The first has in addition the row $k=m$, which is the sum on the left of (2), and the second the column $l=n$, which is the sum on the right. Hence $B(m,n-1)=B(m-1,n)$, and $B$ depends on $p+p'$ alone. Since $B(0,N-1)=V_{0,N-1}=E_N$,
$$E_{2n}=B(n-1,n),\qquad E_{2n+1}=B(n,n).$$
This is Wigner's $2n+1$ rule. In the calculation below it gives $E_n$ up to $n=600$ from $\psi_n$ up to $n=300$, and it agrees with $E_n=V_{0,n-1}$ for $n\le300$ to a relative $1.2\times10^{-12}$.

### (b) Set up a basis calculation, and show how it yields $Z_c$ without use of the series. On which side of the true value does the result lie?

**Answer.** An S state depends on $r_1,r_2,r_{12}$. The perimetric coordinates
$$x=r_1-r_2+r_{12},\qquad y=-r_1+r_2+r_{12},\qquad z=r_1+r_2-r_{12}$$
run independently over $[0,\infty)$, because the triangle inequalities state that each is non-negative. Inverting, $r_1=(x+z)/2$, $r_2=(y+z)/2$, $r_{12}=(x+y)/2$. The volume element $r_1r_2r_{12}\,dr_1dr_2dr_{12}$ is proportional to $W\,dx\,dy\,dz$ with $W=8r_1r_2r_{12}=(x+y)(x+z)(y+z)$.

For electron 1, $|\nabla_1\psi|^2=\psi_{r_1}^2+\psi_{r_{12}}^2+2c\,\psi_{r_1}\psi_{r_{12}}$, where subscripts denote derivatives and $c=(r_1^2+r_{12}^2-r_2^2)/2r_1r_{12}$ by the cosine rule. The chain rule gives $\psi_{r_1}=\psi_x+w$ and $\psi_{r_{12}}=\psi_x-w$ with $w=\psi_z-\psi_y$, so $|\nabla_1\psi|^2=2(1+c)\psi_x^2+2(1-c)w^2$. Factoring differences of squares gives $1+c=x\sigma/2r_1r_{12}$ with $\sigma=x+y+z$, and $1-c=yz/2r_1r_{12}$. Multiplying by $W/2=4r_1r_2r_{12}$, with $4r_2=2(y+z)$, and adding electron 2,
$$\tfrac12W\big(|\nabla_1\psi|^2+|\nabla_2\psi|^2\big)=2(y+z)\big[x\sigma\,\psi_x^2+yz(\psi_z-\psi_y)^2\big]+(x\leftrightarrow y).$$
The potentials times $W$ are polynomials as well, for example $WV=2(x+z)(y+z)$. The basis consists of products of Laguerre functions $L_n(\tau)e^{-\tau/2}$ of rescaled $x,y,z$, symmetrised under $x\leftrightarrow y$ for the singlet. Multiplication by $\tau$ and the operator $\tau\,d/d\tau$ connect index $n$ to $n$ and $n\pm1$, so the matrices $\mathsf H_0,\mathsf V$ and the overlap $\mathsf S$ are banded. A main basis of 7945 functions and a control basis of 5018 functions with another length scale were used.

The condition $E=-\tfrac12$ turns $(\mathsf H_0+\lambda\mathsf V)c=E\,\mathsf Sc$ into an eigenproblem for the coupling,
$$-(\mathsf H_0+\tfrac12\mathsf S)\,c=\lambda\,\mathsf Vc .$$
Because $V>0$, every level rises with $\lambda$, and the lowest is the last to cross $-\tfrac12$, so the largest eigenvalue is wanted. The basis energy lies above the true energy at each $\lambda$ and therefore reaches $-\tfrac12$ earlier: the basis $\lambda_c$ is a lower bound and the basis $Z_c$ an upper bound. The main basis gives $\lambda_c=1.0976608$ and $Z_c\le0.91102823$, the control basis $Z_c\le0.91102826$. The difference of $3\times10^{-8}$ supports
$$Z_c=0.911028,$$
at which the total energy is $-Z_c^2/2=-0.414986$ hartree $=-11.292$ eV.

The series was tested against direct eigenvalues in the same basis. For He both give $-2.903724$ hartree (ionisation energy $0.903724$ hartree $=24.592$ eV), and for H$^-$ both give $-0.527751$ hartree ($0.027751$ hartree $=0.755$ eV). These values leave out nuclear motion, relativity, radiative effects and the basis remainder.

### (c) Is the state normalisable at $\lambda_c$? Find its asymptotic form and the way $E$ meets the threshold.

**Answer.** Let electron 1 be far out and electron 2 in the 1s orbital of the ion, $\psi\approx\phi_{1s}(r_2)\,u(r_1)/r_1$. The outer electron feels $-1/r+\lambda/r=q/r$ with $q=\lambda-1$, up to a polarisation term of order $r^{-4}$. At $\lambda_c$, $q=0.097661>0$: the tail is repulsive, since a nucleus with $Z<1$ and one electron form a negative core. At the threshold energy
$$u''=\frac{2q}{r}\,u .$$
Put $\zeta=\sqrt{8qr}$, so that $d/dr=(4q/\zeta)\,d/d\zeta$, and try $u=\zeta K_1(\zeta)$. The identities $(\zeta K_1)'=-\zeta K_0$ and $K_0'=-K_1$ give $du/dr=-4qK_0$ and $d^2u/dr^2=16q^2K_1/\zeta=16q^2u/\zeta^2=2qu/r$. With $K_1\sim\sqrt{\pi/2\zeta}\,e^{-\zeta}$,
$$u\propto\sqrt r\,K_1\big(\sqrt{8qr}\big)\sim r^{1/4}e^{-\sqrt{8qr}},\qquad\sqrt{8q}=0.88390 .$$
This is square integrable with every power of $r$ as weight. An electron at zero energy lies below the potential $q/r$ at every large radius and has no allowed region to escape into. The conclusion depends on the sign of $q$. For $q=0$ the equation is $u''=0$, the limit of a decaying $e^{-\kappa r}$ is a constant, and the norm diverges. For $q<0$ the solutions oscillate.

The computed function at $\lambda_c$, taken at $r_2=1$ with $\mathbf r_2\perp\mathbf r_1$ so that the dipole distortion of the core vanishes, has $u(40)/u(20)=0.22618$. The Bessel law gives $0.22602$, which is 0.07% lower, and a constant $u$ would give 1. The mean radius $\langle(r_1+r_2)/2\rangle$ is $3.7780$ scaled units in both bases, or $4.147$ bohr.

For $\lambda<\lambda_c$ the Hellmann–Feynman theorem gives $dE/d\lambda=\langle V\rangle_\lambda$. If $\psi_\lambda$ tends to the normalisable $\psi_c$, the slope tends to $s=\langle\psi_c|V|\psi_c\rangle>0$, and
$$E+\tfrac12\simeq s\,t,\qquad t=\lambda-\lambda_c,\qquad s=0.245189 .$$
The level meets the threshold at a finite angle. A state that spread to infinity would have $\langle V\rangle\to0$ and would meet it tangentially. For the ionisation energy $I=-Z^2(E+\tfrac12)$, $dI/dZ=-2Z(E+\tfrac12)-Z^2E'(\lambda)(-1/Z^2)$, and the first term vanishes at $Z_c$. Thus $I\simeq0.2452\,(Z-Z_c)$ hartree just above $Z_c$.

### (d) The computed coefficients include $E_2=-0.157666$, $E_3=+0.008699$, $E_4=-0.00089$, $E_{20}=-7.686\times10^{-6}$, $E_{100}=-3.9775\times10^{-11}$, $E_{600}=-1.4325\times10^{-34}$, and $E_3$ is the last positive one up to $n=600$. What inequality between $R$ and $\lambda_c$ follows if this sign persists?

**Answer.** Assume $E_n\le0$ for all $n>3$, an assumption checked up to $n=600$ and not proved beyond. Then $f=-\sum_{n>3}E_n\lambda^n=\sum a_n\lambda^n$ has $a_n\ge0$ and the same singularities as $E$. Suppose $f$ were regular at the real point $\lambda=R$. The disc about $b=R/2$ of radius $R/2$ touches the circle $|\lambda|=R$ at that point alone, so the Taylor series about $b$ would converge at $R+\delta$ for some $\delta>0$:
$$\sum_k(R+\delta-b)^k\sum_n\binom nk a_nb^{\,n-k}<\infty .$$
All terms are non-negative, so the sums may be exchanged, and the binomial theorem gives $\sum_na_n(R+\delta)^n<\infty$, which contradicts the definition of $R$. So $\lambda=R$ is singular (Pringsheim's theorem). For real $0\le\lambda<\lambda_c$, however, $E$ is a non-degenerate eigenvalue separated from the continuum, and analytic perturbation theory makes it analytic near each such point. The singular point $R$ cannot lie in that interval, so $R\ge\lambda_c$. The sign condition is what excludes a pair of complex singularities nearer to the origin.

### (e) Continue the state beyond $\lambda_c$. Find how its width vanishes as $t\to0^+$, deduce the opposite inequality, and express $E_n$ through the width.

**Answer.** Pass $\lambda_c$ through the upper half plane. Then $E+\tfrac12\simeq st$ moves through its upper half plane, and the wave number $k=\sqrt{2(E+\tfrac12)}$ turns from $i\kappa$ to a positive value, so the decaying $e^{ikr}$ becomes an outgoing wave. A purely outgoing state loses probability as $e^{-\Gamma\,\mathrm{time}}$, so
$$E(\lambda+i0)=-\tfrac12+\varepsilon-\tfrac i2\Gamma,\qquad\Gamma>0,$$
and $\Gamma$ equals the outgoing flux of a state of unit inner norm.

With $k=\sqrt{2\varepsilon}$ and $q=\lambda-1$, the barrier extends to $r_t=2q/k^2$, with local decay constant $\kappa(r)=\sqrt{2q/r-k^2}$. Choose $r_0$ with $\sqrt{8qr_0}\gg1$ and $r_0\ll r_t$. Under the barrier WKB gives $u=\beta\,\kappa^{-1/2}\exp(-\int_{r_0}^r\kappa)$, and the connection formula carries this to an outgoing wave whose flux is $\beta^2\exp(-2\int_{r_0}^{r_t}\kappa)$. Substituting $r=r_t\sin^2\vartheta$,
$$\int_0^{r_t}\kappa\,dr=kr_t\int_0^{\pi/2}2\cos^2\vartheta\,d\vartheta=\frac{\pi}{2}kr_t=\pi\eta,\qquad\eta=\frac qk .$$
The piece $\int_0^{r_0}\kappa$ tends to the finite value $\sqrt{8qr_0}$ as $k\to0$, and $\beta$ tends to the finite amplitude of the normalised threshold state. So $\Gamma\to\text{const}\times e^{-2\pi\eta}$ with no power of $k$ in front, a consequence of part (c). With $\varepsilon\simeq st$,
$$\Gamma\propto e^{-A/\sqrt t},\qquad A=\frac{2\pi(\lambda_c-1)}{\sqrt{2s}}=\frac{0.61362}{0.70027}=0.87626 .$$

The resonance was computed by complex scaling, $r\to re^{i\theta}$ with $\theta=0.3$ rad, which makes the outgoing wave square integrable. Define $g$ by $\Gamma=g\,(\lambda-1)/(e^{2\pi\eta}-1)$, which has the derived limit if $g$ tends to a constant.

| $t$ | $\varepsilon$ | $\Gamma$ | $\eta$ | $g$ |
|---|---|---|---|---|
| 0.01 | 0.002348 | $4.67\times10^{-5}$ | 1.5710 | 8.39 |
| 0.02 | 0.004541 | $4.29\times10^{-4}$ | 1.2346 | 8.52 |
| 0.035 | 0.007785 | $1.627\times10^{-3}$ | 1.0631 | 9.76 |
| 0.06 | 0.013286 | $4.693\times10^{-3}$ | 0.9672 | 12.94 |

For $t=0.02$, $\eta=0.117661/\sqrt{0.009082}=1.2346$. While $\Gamma$ changes by a factor 100, $g$ changes by a factor 1.54, and by under 2% between the two smallest $t$; the table does not fix the limiting value $g(0)$. At $t=0.02$ the rotation $0.4$ rad gives $4.2896\times10^{-4}$ against $4.2895\times10^{-4}$.

If $R>\lambda_c$, the real series would give a real $E$ on an interval beyond $\lambda_c$. Provided the resonance branch is analytic along $0<t\le0.01$, $\operatorname{Im}E$ would then vanish on all of it, against the computed $\Gamma(0.01)\neq0$. So $R\le\lambda_c$, and with (d) $R=\lambda_c$ under the two stated conditions. The discontinuity $e^{-A/\sqrt t}$ vanishes faster than any power of $t$, so the singularity is no algebraic branch point.

Start from $E_n=(2\pi i)^{-1}\oint E\,\lambda^{-n-1}d\lambda$, counterclockwise, and enlarge the contour to a radius $\rho>\lambda_c$, assuming no other singularity inside. The contour comes in along the lower lip of the cut and goes out along the upper lip, and $E(\lambda-i0)=E(\lambda+i0)^*$ because the $E_n$ are real. The lips contribute $2i\operatorname{Im}E(\lambda+i0)=-i\Gamma$, and the arc a term of order $\rho^{-n}$:
$$E_n=-\frac1{2\pi}\int_{\lambda_c}^{\rho}\Gamma(\lambda)\,\lambda^{-n-1}d\lambda+O(\rho^{-n}).\tag{3}$$
This accounts for the negative sign at high order. Equation (3) was tested with $\varepsilon/t$ and $\ln g$ interpolated through the table (and $\varepsilon/t=s$ at $t=0$), integrating to $t=0.08$; the polynomials are extrapolated beyond $t=0.06$, and $\ln g$ also below $t=0.01$. It gives $-3.0136\times10^{-16}$ against $E_{200}=-3.0128\times10^{-16}$, $-5.2223\times10^{-21}$ against $E_{300}=-5.2223\times10^{-21}$, and $-1.4216\times10^{-34}$ against $E_{600}=-1.4325\times10^{-34}$. The last is 0.8% low relative to $E_{600}$. There the integrand peaks below the first tabulated $t$, where no width was computed; the cause of the deviation is not established. The comparison shows no sign of other singularities at these orders, but it sets no strict bound on them, because the result depends on how the four tabulated widths are interpolated and extrapolated.

### (f) Derive the large-$n$ form of $E_n$ and of the ratio $r_n=E_n/E_{n-1}$.

**Answer.** Write $\lambda^{-n}=\lambda_c^{-n}\exp[-n\ln(1+t/\lambda_c)]$ and keep the leading terms, so that the exponent in (3) is $\varphi(t)=-Nt-At^{-1/2}$ with $N=n/\lambda_c$. The condition $\varphi'=-N+\tfrac12At^{-3/2}=0$ gives $t_0=(A/2N)^{2/3}$. There $Nt_0=\tfrac12At_0^{-1/2}$, so
$$\varphi(t_0)=-\tfrac32A\Big(\frac{2N}A\Big)^{1/3}=-a\,n^{1/3},\qquad a=3\Big(\frac A2\Big)^{2/3}\lambda_c^{-1/3}=3\times0.57686\times0.96942=1.6777 .$$
The curvature is $\varphi''=-\tfrac34At_0^{-5/2}$, and the Gaussian integral gives $\sqrt{2\pi/|\varphi''|}\propto t_0^{5/4}\propto n^{-5/6}$.

The corrections come in powers of $t_0^{1/2}\propto n^{-1/3}$. The logarithm adds $nt^2/2\lambda_c^2\propto n^{-1/3}$. If $\varepsilon/t$ and $g$ have asymptotic expansions in $t$, then $2\pi\eta=At^{-1/2}[1+O(t)]$ adds $t^{1/2},t^{3/2},\dots$ and $\ln g$ adds $t,t^2,\dots$. The non-Gaussian terms go as inverse powers of $At_0^{-1/2}\propto n^{1/3}$. No term $n^{2/3}$ arises: the saddle of $-Nt-bt^{-p}$ gives $n^{p/(p+1)}$, so that power would need $t^{-2}$ in the exponent. Hence
$$\ln(-E_n)=n\ln Z^*-a\,n^{1/3}-\tfrac56\ln n+c_0+\sum_{k\ge1}c_kn^{-k/3}.\tag{4}$$
The factor $1/(1-e^{-2\pi\eta})$ differs from 1 by less than any power of $t$ and is not represented in (4). For the model $\Gamma=e^{-A/\sqrt t}$, quadrature exceeds the saddle formula by a relative $8.77\times10^{-3}$ at $n=10^5$ and $8.72\times10^{-4}$ at $n=10^8$, the factor 10 expected from $n^{-1/3}$.

Since $\ln r_n$ is the $n$-derivative of (4) to leading order,
$$r_n\simeq Z^*\Big(1-\frac a3n^{-2/3}-\frac5{6n}\Big).$$
At $n=300$ with $Z^*=Z_c$ this is $0.911028\,(1-0.012478-0.002778)=0.897129$, against the computed $0.898125$. The gap of $1.0\times10^{-3}$ has the size of one piece of $c_1$. The factor $\lambda-1=q+t$ in $\eta$, with $q$ taken at $\lambda_c$, adds $-(A/q)\sqrt{t_0}=-8.972\times\sqrt{0.01370}=-1.05$ to (4). This term scales as $n^{-1/3}$, so its derivative is $+1.05/900$, which raises $r_{300}$ by $1.1\times10^{-3}$. The other pieces of $c_1$ are not included in this estimate.

Because $n^me^{-an^{1/3}}$ is summable for every $m$, the form (4) makes the series and all its term-by-term derivatives converge at $|\lambda|=R$. The mechanism needs $q>0$ and $s>0$: for $q\to0$ both $A$ and $a$ vanish and the saddle expansion fails.

### (g) Estimate $Z^*$ from the coefficients alone, give an error, and compare with $Z_c$. The Domb–Sykes quantity is $D_n=nr_n-(n-1)r_{n-1}$.

| $n$ | 100 | 200 | 300 | 600 |
|---|---|---|---|---|
| $r_n$ | 0.881200 | 0.893612 | 0.898125 | 0.903133 |
| $D_n$ | 0.905027 | 0.906718 | 0.907502 | 0.908607 |

**Answer.** If $r_n=Z^*(1-\alpha n^{-p})$, then $D_n\simeq d(nr_n)/dn=Z^*[1-\alpha(1-p)n^{-p}]$. An algebraic branch point gives $E_n\propto Z^{*n}n^{-\gamma}$, so $p=1$, $\alpha=\gamma$, and $D_n$ removes the correction. The data do not behave so: $D_n$ still drifts upward at $n=600$, and the apparent exponent $n(1-r_n/Z_c)$ is $3.27,\ 3.82,\ 4.25,\ 5.20$ and does not settle. With $p=\tfrac23$ one third of the term survives, $D_n\simeq Z^*(1-\tfrac a9n^{-2/3})$. At $n=600$ and $Z^*=Z_c$ this is $0.911028\,(1-0.18641\times0.014057)=0.908641$, against $0.908607$.

A hand estimate removes the $n^{-2/3}$ term without knowing $a$. Doubling $n$ divides it by $2^{2/3}=1.5874$, so
$$Z^*\approx D_{600}+\frac{D_{600}-D_{300}}{0.5874}=0.908607+0.001881=0.9105 .$$
The pair 100, 200 gives $0.906718+0.002879=0.9096$. The estimates rise towards $Z_c$, and the better one is $5\times10^{-4}$ below it.

A sharper estimate fits (4) by linear least squares. The power $\tfrac56$ is fixed, while $\ln Z^*$, $a$, $c_0,\dots,c_K$ are free, so neither $\lambda_c$ nor $s$ enters.

| $K$ | $Z^*$, $n=100$–300 | $Z^*$, $n=200$–600 | $a$, $n=200$–600 |
|---|---|---|---|
| 2 | 0.910328 | 0.910758 | 1.54 |
| 3 | 0.910650 | 0.911027 | 1.77 |
| 4 | 0.910941 | 0.911185 | 1.95 |

The change of basis has little effect: $E_{600}$ changes by a relative $2.9\times10^{-5}$ between the bases, and the control basis gives the same $0.911027$ for $K=3$. The fit also truncates (4), and the size of the neglected terms at these $n$ is not known. How much each of them contributes to the spread over $K$ was not determined. It was tested that for $K=2$ and $K=3$ the deviation from $Z_c$ at least halves in the higher window. For $K=4$ it does not: it goes from $-0.9\times10^{-4}$ to $+1.6\times10^{-4}$. In both windows $Z^*$ rises with $K$ without settling.

The $K=3$ value differs from $Z_c$ by $-1.7\times10^{-6}$, but its neighbours lie on either side, up to $2.7\times10^{-4}$ away, so this closeness is not a measure of accuracy. The same fit gives an $a$ that is 5% above the predicted $1.678$, while the three fitted values bracket it. The spread over $K$ is a rough scale of the error and not a bound: in the window $n=100$–300 the same rule gives $0.910650\pm3.2\times10^{-4}$, while $Z_c$ lies $3.8\times10^{-4}$ above that centre, outside the range. With this caution, taking the spread over $K$ in the window $n=200$–600 as the error,
$$Z^*=0.9110\pm0.0003,\qquad R=1.0977\pm0.0003,$$
in agreement with $Z_c=0.911028$ and $\lambda_c=1.097661$. The range excludes the values $0.905$ to $0.909$ that an algebraic reading of $D_n$ would suggest. The coefficients fix the radius to a few parts in $10^4$, and the remaining digits of $0.911028$ come from the threshold condition of (b).

A last test sums the series on its circle of convergence. At $\lambda_c$ the terms to $n=600$ give $-0.4999999642$, and the tail from the $K=3$ fit adds $-3.58\times10^{-8}$, for a total of $-0.5000000000$. The differentiated series gives $0.2452136-0.0000245=0.2451891$, equal to $\langle1/r_{12}\rangle$ in the threshold state, which confirms the limit $\langle V\rangle_\lambda\to s$ assumed in (c).

## Calculated quantities

```
basis sizes: main 7945, control 5018
E_0 = -1.0000000e+00 (scaled)
E_1 = 6.2500000e-01 (scaled)
E_2 = -1.5766630e-01 (scaled)
E_3 = 8.6986622e-03 (scaled)
E_4 = -8.8823402e-04 (scaled)
E_10 = -1.1617902e-04 (scaled)
E_20 = -7.6861645e-06 (scaled)
E_50 = -3.6533612e-08 (scaled)
E_100 = -3.9775350e-11 (scaled)
E_200 = -3.0128309e-16 (scaled)
E_300 = -5.2223086e-21 (scaled)
E_600 = -1.4325354e-34 (scaled)
last n with E_n > 0: 3
Wigner rule vs recursion, n <= 300: max relative deviation 1.2e-12
relative basis change of E_600 = 2.9e-05
He: series -2.90372435, direct -2.90372435 hartree
He: ionisation energy 0.90372435 hartree = 24.5916 eV
H-: series -0.52775101, direct -0.52775101 hartree
H-: ionisation energy 0.02775101 hartree = 0.7551 eV
lam_c = 1.09766083, Zc = 0.91102823, control Zc = 0.91102826
total energy at Zc = -0.4149862 hartree = -11.2924 eV
s = <1/r12> = 0.2451891 (scaled) = dI/dZ in hartree; control 0.2451890
<r> = 3.77800 scaled (control 3.77801) = 4.14697 bohr
q = 0.097661, sqrt(8q) = 0.88390
u(40)/u(20): wave function 0.22618, Bessel law 0.22602
A = 0.87626, predicted a = 1.67765
saddle t0 at n = 100, 200, 300, 600: 0.02849, 0.01795, 0.01370, 0.00863
saddle-law error at n = 1e5, 1e8: 8.77e-03, 8.72e-04
t = 0.01: eps = 0.002348, Gam = 4.6658e-05, eta = 1.5710, g = 8.390
t = 0.02: eps = 0.004541, Gam = 4.2895e-04, eta = 1.2346, g = 8.524
t = 0.035: eps = 0.007785, Gam = 1.6274e-03, eta = 1.0631, g = 9.756
t = 0.06: eps = 0.013286, Gam = 4.6926e-03, eta = 0.9672, g = 12.939
Gam(t = 0.02) at rotation 0.4 rad instead of 0.3 rad = 4.2896e-04
E_200: dispersion integral -3.0136e-16, perturbation theory -3.0128e-16
E_300: dispersion integral -5.2223e-21, perturbation theory -5.2223e-21
E_600: dispersion integral -1.4216e-34, perturbation theory -1.4325e-34
n = 100: ratio 0.881200, Domb-Sykes 0.905027
n = 200: ratio 0.893612, Domb-Sykes 0.906718
n = 300: ratio 0.898125, Domb-Sykes 0.907502
n = 600: ratio 0.903133, Domb-Sykes 0.908607
leading-order ratio law at n = 300: 0.897129
window 100-300, K = 2, 3, 4: Z* = 0.910328, 0.910650, 0.910941
window 200-600, K = 2: Z* = 0.910758, R = 1.097986, a = 1.5417
window 200-600, K = 3: Z* = 0.911027, R = 1.097663, a = 1.7655
window 200-600, K = 4: Z* = 0.911185, R = 1.097473, a = 1.9491
control basis, K = 3: Z* = 0.911027
K = 3: Z* - Zc = -1.7e-06 (window 100-300: -3.8e-04), spread over K = 2.7e-04
series at lam_c: partial -0.4999999642, tail -3.58e-08, total -0.5000000000
slope at lam_c: partial 0.2452136, tail -2.45e-05, total 0.2451891
```
